# Transmission Resonances of N Identical Cells from Chebyshev Polynomials: test program

```python
# Result under test: for N identical cells between equal leads (potential 0),
#   T_N = 1 / (1 + |beta|^2 U_{N-1}(x)^2),  x = half-trace = cos(ka),
# so every band wholly above the lead threshold has N-1 resonances T_N = 1 at
# ka = j*pi/N; a transparent single cell (beta = 0) adds further ones.
# Symbols: a period, b barrier width, w = a-b well width, V0 barrier height,
# q lead wavenumber, p wavenumber in the barrier (imaginary below its top),
# beta off-diagonal element of the one-cell matrix in lead waves,
# U Chebyshev polynomial of the second kind, HB = hbar^2/(2m).
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import eval_chebyu

HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # eV nm^2
a, b, V0, N = 1.0, 0.5, 1.0, 5                    # nm, nm, eV, cells
w = a - b


def matched(E, n, V):
    """Reflection and transmission amplitudes from all interface conditions."""
    q = np.sqrt(E / HB)
    p = np.sqrt((E - V + 0j) / HB)
    A = np.zeros((4 * n, 4 * n), complex)
    rhs = np.zeros(4 * n, complex)
    for i in range(2 * n):
        left, width, right = (q, w, p) if i % 2 == 0 else (p, b, q)
        if i == 0:
            A[0, 0], A[1, 0] = 1, -1j * q
            rhs[0], rhs[1] = -1, -1j * q
        else:
            e = np.exp(1j * left * width)
            A[2 * i, 2 * i - 1:2 * i + 1] = [e, 1 / e]
            A[2 * i + 1, 2 * i - 1:2 * i + 1] = [1j * left * e, -1j * left / e]
        if i == 2 * n - 1:
            A[2 * i, -1], A[2 * i + 1, -1] = -1, -1j * q
        else:
            A[2 * i, 2 * i + 1:2 * i + 3] = [-1, -1]
            A[2 * i + 1, 2 * i + 1:2 * i + 3] = [-1j * right, 1j * right]
    sol = np.linalg.solve(A, rhs)
    return sol[0], sol[-1]


def reflection(E, n, V):
    return abs(matched(E, n, V)[0])**2


def transmission(E, n, V):
    return abs(matched(E, n, V)[1])**2


def cell_formulas(E, V):
    """Half-trace and |beta|^2 of one rectangular cell."""
    q = np.sqrt(E / HB)
    p = np.sqrt((E - V + 0j) / HB)
    x = (np.cos(q * w) * np.cos(p * b)
         - (q**2 + p**2) / (2 * q * p) * np.sin(q * w) * np.sin(p * b))
    beta2 = ((q**2 - p**2) / (2 * q * p) * np.sin(p * b))**2
    return x.real, beta2.real


def bloch_levels(theta, kinetic, fourier, nmax=100):
    """Band energies at ka = theta by plane-wave diagonalization."""
    n = np.arange(-nmax, nmax + 1)
    H = fourier(n[:, None] - n[None, :]).astype(complex)
    H = H + np.diag(kinetic * (theta + 2 * np.pi * n)**2)
    return np.linalg.eigvalsh(H)


def rect_levels(theta, V):
    def fourier(m):
        return V * b / a * np.exp(-1j * np.pi * m * b / a) * np.sinc(m * b / a)
    return bloch_levels(theta, HB / a**2, fourier)


def perfect_peaks(low, high, n, V, points):
    """Energies of vanishing reflection, found without any band theory."""
    grid = np.linspace(low, high, points)
    R = np.array([reflection(E, n, V) for E in grid])
    found = []
    for i in range(1, points - 1):
        if R[i] < R[i - 1] and R[i] <= R[i + 1]:
            best = minimize_scalar(reflection, args=(n, V), method="bounded",
                                   bounds=(grid[i - 1], grid[i + 1]),
                                   options={"xatol": 1e-11})
            if best.fun < 1e-8:
                found.append(best.x)
    return np.array(found), grid, R


# --- rectangular barriers: full count of perfect peaks in three bands ---
at_zero, at_pi = rect_levels(0.0, V0), rect_levels(np.pi, V0)
edges = [tuple(sorted((at_zero[i], at_pi[i]))) for i in range(3)]
peaks, grid, R = perfect_peaks(0.02, edges[2][1], N, V0, 2400)
x_grid, beta2_grid = cell_formulas(grid, V0)
T_formula = 1 / (1 + beta2_grid * eval_chebyu(N - 1, x_grid)**2)
worst = np.max(np.abs(T_formula - (1 - R)))
assert worst < 1e-9
in_band = np.abs(x_grid) < 1
envelope = 1 / (1 + beta2_grid[in_band] / (1 - x_grid[in_band]**2))
assert np.all(1 - R[in_band] >= envelope - 1e-9)

E_clear = V0 + HB * (np.pi / b)**2                # one barrier transparent
assert reflection(E_clear, 1, V0) < 1e-20
theta_j = np.arange(1, N) * np.pi / N
bloch = np.array([rect_levels(t, V0)[:3] for t in theta_j])
counts = []
for band in range(3):
    low, high = edges[band]
    inside = peaks[(peaks > low) & (peaks < high)]
    expected = list(bloch[:, band])
    if low < E_clear < high:
        expected.append(E_clear)
    assert len(inside) == len(expected)
    assert np.allclose(inside, np.sort(expected), rtol=0, atol=5e-6)
    counts.append(len(inside))
assert sum(counts) == len(peaks)                  # none in the gaps
assert counts == [N - 1, N - 1, N]

print(f"hbar^2/(2m) = {HB:.6f} eV nm^2")
print(f"barrier height {V0:.2f} eV, width {b:.2f} nm, period {a:.2f} nm")
print(f"number of cells N = {N}")
print(f"largest |T formula - T matching| on scan = {worst:.1e}")
for band in range(3):
    low, high = edges[band]
    print(f"band {band+1}: {low:.5f} to {high:.5f} eV, "
          f"perfect peaks found: {counts[band]}")
    for j in range(1, N):
        E = bloch[j - 1, band]
        near = peaks[np.argmin(abs(peaks - E))]
        print(f"  j={j} ka/pi={j/N:.1f} Bloch E={E:.5f} eV, "
              f"peak E={near:.5f} eV, T1={transmission(E, 1, V0):.5f}")
x_clear = cell_formulas(E_clear, V0)[0]
near = peaks[np.argmin(abs(peaks - E_clear))]
print(f"transparent barrier: E={E_clear:.5f} eV, peak E={near:.5f} eV, "
      f"ka/pi={np.arccos(x_clear)/np.pi:.4f}")

# --- first resonance in detail ---
E1 = bloch[0, 0]
x1, beta2_1 = cell_formulas(E1, V0)
assert abs(x1 - np.cos(np.pi / N)) < 1e-5
print(f"first resonance: q = {np.sqrt(E1/HB):.5f} 1/nm, "
      f"|p| = {np.sqrt((V0-E1)/HB):.5f} 1/nm")
print(f"  half-trace = {x1:.5f}, cos(pi/N) = {np.cos(np.pi/N):.5f}")
print(f"  |beta|^2 = {beta2_1:.5f}, T1 = {transmission(E1, 1, V0):.5f}, "
      f"T5 = {transmission(E1, N, V0):.7f}")

# --- contacts with the lower envelope, band edge, gap ---
for j in range(1, N - 1):
    theta = (j + 0.5) * np.pi / N
    E = rect_levels(theta, V0)[0]
    T = transmission(E, N, V0)
    bound = 1 / (1 + cell_formulas(E, V0)[1] / np.sin(theta)**2)
    assert abs(T - bound) < 1e-5
    print(f"envelope contact ka/pi={theta/np.pi:.1f}: E={E:.5f} eV, T5={T:.5f}")
E_edge = edges[0][1]
T_edge = transmission(E_edge, N, V0)
assert abs(T_edge - 1 / (1 + N**2 * cell_formulas(E_edge, V0)[1])) < 1e-5
print(f"top edge of band 1: E={E_edge:.5f} eV, T5={T_edge:.5f}")
E_gap = 0.5 * (edges[0][1] + edges[1][0])
x_gap, beta2_gap = cell_formulas(E_gap, V0)
kappa = np.arccosh(abs(x_gap))                    # kappa times a
print(f"middle of gap 1: E={E_gap:.5f} eV, half-trace={x_gap:.5f}, "
      f"kappa*a={kappa:.5f}")
for n in (1, 5, 10):
    T = transmission(E_gap, n, V0)
    rule = 1 / (1 + beta2_gap * (np.sinh(n * kappa) / np.sinh(kappa))**2)
    assert abs(T / rule - 1) < 1e-8
    print(f"  gap transmission, {n} cells: {T:.4e}")

# --- attractive cells: part of the lowest band lies below the leads ---
V_att = -0.2
first = np.array([rect_levels(t, V_att)[0] for t in theta_j])
top = rect_levels(np.pi, V_att)[0]
left_over, _, _ = perfect_peaks(0.002, top, N, V_att, 500)
assert 0 < len(left_over) < N - 1
assert len(left_over) == np.sum(first > 0)
assert np.allclose(left_over, np.sort(first[first > 0]), rtol=0, atol=5e-6)
print(f"attractive cells V0={V_att:.2f} eV: band 1 from "
      f"{rect_levels(0.0, V_att)[0]:.5f} to {top:.5f} eV")
print(f"  Bloch energies at ka=j*pi/N: {np.round(first, 5)} eV")
print(f"  perfect peaks left in band 1: {len(left_over)}")

# --- closed gap: the cell matrix is minus the identity ---
V_closed = 3 * HB * (np.pi / b)**2
E_closed = 4 * HB * (np.pi / b)**2
pair = rect_levels(np.pi, V_closed)[2:4]
assert np.allclose(pair, E_closed, rtol=0, atol=1e-4)
assert reflection(E_closed, N, V_closed) < 1e-20
print(f"closed gap: V0={V_closed:.5f} eV, E={E_closed:.5f} eV, "
      f"T5={transmission(E_closed, N, V_closed):.7f}")

# --- asymmetric smooth cell, period 1, energies in hbar^2/(2 m a^2) ---
OPTIONS = dict(method="DOP853", rtol=1e-11, atol=1e-12)


def smooth(s):
    return 10 + 6 * np.cos(2 * np.pi * s) + 4 * np.sin(4 * np.pi * s)


def smooth_fourier(m):
    return (10 * (m == 0) + 3 * (abs(m) == 1)
            - 2j * (m == 2) + 2j * (m == -2))


def smooth_cell(eps):
    """One-cell matrix and the integrals of c^2, c*s, s^2."""
    def rhs(s, y):
        f = smooth(s) - eps
        return [y[1], f * y[0], y[3], f * y[2],
                y[0]**2, y[0] * y[2], y[2]**2]
    y = solve_ivp(rhs, (0, 1), [1, 0, 0, 1, 0, 0, 0], **OPTIONS).y[:, -1]
    return np.array([[y[0], y[2]], [y[1], y[3]]]), y[4:]


def smooth_direct(eps, n):
    """Transmission by integrating an outgoing wave back through n cells."""
    q = np.sqrt(eps)

    def rhs(s, y):
        return [y[1], (smooth(s) - eps) * y[0]]
    y = solve_ivp(rhs, (n, 0), np.array([1, 1j * q], complex),
                  **OPTIONS).y[:, -1]
    return 1 / abs((y[0] + y[1] / (1j * q)) / 2)**2


n_smooth, traces = 4, []
for eps in (5.0, 14.0, 20.0, 35.0, 49.5):
    W, _ = smooth_cell(eps)
    x, q = np.trace(W) / 2, np.sqrt(eps)
    beta2 = ((W[0, 0] - W[1, 1])**2 + (q * W[0, 1] + W[1, 0] / q)**2) / 4
    rule = 1 / (1 + beta2 * eval_chebyu(n_smooth - 1, x)**2)
    assert abs(smooth_direct(eps, n_smooth) / rule - 1) < 1e-6
    traces.append(abs(x))
assert min(traces) < 1 < max(traces)              # bands and gaps both tested

single, deficit = [], []
for j in range(1, n_smooth):
    for eps in bloch_levels(j * np.pi / n_smooth, 1.0, smooth_fourier, 20)[:2]:
        deficit.append(abs(1 - smooth_direct(eps, n_smooth)))
        single.append(smooth_direct(eps, 1))
        W, (cc, cs, ss) = smooth_cell(eps)
        slope = -W[0, 1] * cc + (W[0, 0] - W[1, 1]) * cs + W[1, 0] * ss
        step = 1e-3
        numeric = (np.trace(smooth_cell(eps + step)[0])
                   - np.trace(smooth_cell(eps - step)[0])) / (2 * step)
        assert abs(slope - numeric) < 1e-5 and abs(slope) > 1e-3
assert max(deficit) < 1e-6 and min(single) < 0.9
print(f"smooth asymmetric cell, N={n_smooth}: largest |1-T| at the "
      f"{len(deficit)} Bloch energies = {max(deficit):.1e}")
print(f"  smallest one-cell transmission there = {min(single):.5f}")
print("checks complete")
```

Output:

```
hbar^2/(2m) = 0.038100 eV nm^2
barrier height 1.00 eV, width 0.50 nm, period 1.00 nm
number of cells N = 5
largest |T formula - T matching| on scan = 2.1e-14
band 1: 0.37330 to 0.52700 eV, perfect peaks found: 4
  j=1 ka/pi=0.2 Bloch E=0.38414 eV, peak E=0.38414 eV, T1=0.06579
  j=2 ka/pi=0.4 Bloch E=0.41513 eV, peak E=0.41513 eV, T1=0.07441
  j=3 ka/pi=0.6 Bloch E=0.46047 eV, peak E=0.46047 eV, T1=0.08818
  j=4 ka/pi=0.8 Bloch E=0.50617 eV, peak E=0.50617 eV, T1=0.10352
band 2: 1.15227 to 1.96290 eV, perfect peaks found: 4
  j=1 ka/pi=0.2 Bloch E=1.75737 eV, peak E=1.75737 eV, T1=0.89485
  j=2 ka/pi=0.4 Bloch E=1.52636 eV, peak E=1.52636 eV, T1=0.77753
  j=3 ka/pi=0.6 Bloch E=1.33571 eV, peak E=1.33571 eV, T1=0.64377
  j=4 ka/pi=0.8 Bloch E=1.20237 eV, peak E=1.20237 eV, T1=0.53828
band 3: 2.11864 to 3.80137 eV, perfect peaks found: 5
  j=1 ka/pi=0.2 Bloch E=2.35804 eV, peak E=2.35804 eV, T1=0.99811
  j=2 ka/pi=0.4 Bloch E=2.69212 eV, peak E=2.69212 eV, T1=0.99804
  j=3 ka/pi=0.6 Bloch E=3.06025 eV, peak E=3.06025 eV, T1=0.98979
  j=4 ka/pi=0.8 Bloch E=3.45679 eV, peak E=3.45679 eV, T1=0.98300
transparent barrier: E=2.50412 eV, peak E=2.50412 eV, ka/pi=0.2903
first resonance: q = 3.17529 1/nm, |p| = 4.02049 1/nm
  half-trace = 0.80902, cos(pi/N) = 0.80902
  |beta|^2 = 14.19905, T1 = 0.06579, T5 = 1.0000000
envelope contact ka/pi=0.3: E=0.39735 eV, T5=0.04653
envelope contact ka/pi=0.5: E=0.43662 eV, T5=0.08076
envelope contact ka/pi=0.7: E=0.48463 eV, T5=0.06506
top edge of band 1: E=0.52700 eV, T5=0.00497
middle of gap 1: E=0.83964 eV, half-trace=-1.90547, kappa*a=1.26057
  gap transmission, 1 cells: 2.6718e-01
  gap transmission, 5 cells: 1.2864e-05
  gap transmission, 10 cells: 4.3129e-11
attractive cells V0=-0.20 eV: band 1 from -0.10545 to 0.21098 eV
  Bloch energies at ka=j*pi/N: [-0.09063 -0.0463   0.02696  0.12619] eV
  perfect peaks left in band 1: 2
closed gap: V0=4.51236 eV, E=6.01648 eV, T5=1.0000000
smooth asymmetric cell, N=4: largest |1-T| at the 6 Bloch energies = 3.3e-12
  smallest one-cell transmission there = 0.52692
checks complete
```
